**Question: Why does Navier–Stokes get the sound absorption right but the dispersion wrong?**

I am looking at sound in a monatomic gas of Maxwell molecules (repulsion ∝ 1/r⁵). Let μ be the viscosity, ρ the density, p the pressure, c₀ the low-frequency sound speed and ε = μω/(ρc₀²), with real ω. Navier–Stokes gives me a phase speed c₀(1 + (141/72)ε²), but kinetic theory is said to give 215/72, with the same absorption. Can this be shown in two different ways?

My case is a model process gas of structureless atoms with the mass of oxygen, 16 amu, at 100 Pa and 500 K, with sound of 20 kHz. I assume a viscosity of 3 × 10⁻⁵ Pa s.

---

**Answer**

Take all fields ∝ exp(ikx − iωt) and write k = ω/c + iα, so α is the amplitude absorption per length. The result is

αc₀/ω = (7/6)ε = (7/10) μω/p

c = c₀(1 + Aε²), with A = 141/72 from Navier–Stokes and A = 215/72 from the Boltzmann equation,

each to second order in frequency. The two forms of α agree because ρc₀² = 5p/3.

**Common starting point**

Measure velocities in units of a = √(k_B T/m), density in ρ and pressure in p. Let v be the x-component of the molecular velocity, w its magnitude, and ⟨ ⟩ the average over the equilibrium Maxwellian. With f = f₀(1 + φ), the linearised Boltzmann equation is

∂φ/∂t + v ∂φ/∂x = −Lφ.

L vanishes on 1, v and w², by conservation of mass, momentum and energy. For Maxwell molecules the collision rate depends on the deflection angle χ but not on the relative speed. The eigenfunctions of L are then Sonine polynomials of degree r times solid harmonics of degree l. The eigenvalue of the constant (r = l = 0) is zero, and each of the others is an average over χ, with a common weight, of

1 − cos^(2r+l)(χ/2) P_l(cos(χ/2)) − sin^(2r+l)(χ/2) P_l(sin(χ/2)).

For the stress function v² − w²/3 (r = 0, l = 2) this is (3/4) sin²χ. For the heat-flux function v(w² − 5) (r = 1, l = 1) it is (1/2) sin²χ. The heat flux therefore relaxes at 2/3 of the stress rate.

Call the stress rate 1/τ and measure time in τ. The two eigenvalues become 1 and 2/3. In the slow limit the stress equation below gives σ = −(4/3)∂u/∂x, so μ = pτ. Hence ω in these units is μω/p, c₀² = 5/3 and ε = 3ω/5.

**Derivation 1: transport equations at real frequency**

Expand

φ = n + uv + θ(w² − 3)/2 + (3/4)σ(v² − w²/3) + (q/5)v(w² − 5) + rest.

Here n and θ are the relative changes of density and temperature, u is the flow velocity, σ the xx viscous stress and q the heat flux. Multiply the Boltzmann equation by 1, v, (w² − 3)/2, v² − w²/3 and v(w² − 5)/2, and average:

∂n/∂t + ∂u/∂x = 0
∂u/∂t + ∂(n + θ + σ)/∂x = 0
(3/2)∂θ/∂t + ∂(u + q)/∂x = 0
∂σ/∂t + ∂((4/3)u + (8/15)q + R₁)/∂x = −σ
∂q/∂t + ∂((5/2)θ + σ + R₂)/∂x = −(2/3)q

R₁ and R₂ come from the rest. Multiplying 1, v or w² by v produces no polynomial outside the five listed, so the rest is driven by gradients of σ and q, not of n, u or θ. Since σ and q are of order ω, the rest is of order ω², and it changes σ and q at order ω³. It drops out here.

Set n = 1, so u = ω/k. Define s = iω, z = k²/ω² and Q = qk/ω. Then

(1) 1/z = 1 + θ + σ
(2) (3/2)θ = 1 + Q
(3) (1 − s)σ = −s(4/3 + (8/15)Q)
(4) (2/3 − s)Q = −sz((5/2)θ + σ)

Equations (1) and (2), with c₀² = 5/3, combine to

(5) (ω/(kc₀))² = 1 + (2/5)Q + (3/5)σ.

*Order 0.* θ = 2/3 and z = 3/5.

*Order s.* (3) gives σ₁ = −4/3 and (4) gives Q₁ = −3/2. From (2), θ₁ = −1. From (5), the first-order term is −(7/5)s, so z₁ = 21/25.

*Order s², kinetic theory.*
σ₂ = σ₁ − (8/15)Q₁ = −4/3 + 4/5 = −8/15.
(2/3)Q₂ = Q₁ − [(5/2)(2/3)z₁ + (3/5)((5/2)θ₁ + σ₁)] = −3/2 − [7/5 − 23/10] = −3/5, so Q₂ = −9/10.
Then (5) reads (ω/(kc₀))² = 1 − (7/5)s − (17/25)s², and

kc₀/ω = 1 + (7/10)s + (17/50 + 147/200)s² = 1 + (7/10)s + (215/200)s².

*Order s², Navier–Stokes.* Now σ = −(4/3)s and Q = −(15/4)szθ. These have the same first-order terms, but
σ₂ = 0 and Q₂ = −(15/4)((2/3)z₁ + (3/5)θ₁) = 3/20.
So (ω/(kc₀))² = 1 − (7/5)s + (3/50)s², and

kc₀/ω = 1 + (7/10)s + (−3/100 + 147/200)s² = 1 + (7/10)s + (141/200)s².

Put s = iω = (5/3)iε. The linear term is i(7/6)ε, which is the absorption. The quadratic terms are −(215/72)ε² and −(141/72)ε². Because c = ω/Re k, the phase speed rises by the same coefficients.

**Derivation 2: perturbation theory at real wavenumber**

Now treat sound as an eigenvalue problem, ωφ = (kv − iL)φ, with k real and small. An orthonormal basis is

e₀ = 1, e₁ = v, e₂ = (w² − 3)/√6, e₃ = (√3/2)(v² − w²/3), e₄ = v(w² − 5)/√10.

Among these, the nonzero elements of v are

v₀₁ = 1, v₁₂ = √(2/3), v₁₃ = 2/√3, v₂₄ = √(5/3), v₃₄ = √(8/15).

Within the conserved space {e₀, e₁, e₂}, v has eigenvalues ±c₀ and 0, with eigenvectors

A± = √(3/10) e₀ ± (1/√2) e₁ + (1/√5) e₂ (sound)
E = √(2/5) e₀ − √(3/5) e₂ (entropy)

Eliminate the non-conserved part of φ. With G the inverse of L on that part, the operator left on the conserved space is, through k³,

H = kv − ik² vGv + k² vG(ω − kv)Gv.

Dropping the last term makes stress and heat flux follow the instantaneous gradients of u and T, which is Navier–Stokes. The last term is the Burnett contribution.

The (e₃, e₄) components of v acting on the eigenvectors are

A₊: (√(2/3), 1/√3), A₋: (−√(2/3), 1/√3), E: (0, −1).

G multiplies e₃ by 1 and e₄ by 3/2. The elements of vGv are therefore

(A₊, A₊): 2/3 + 1/2 = 7/6,
(A₊, A₋): −2/3 + 1/2 = −1/6,
(A₊, E): −√3/2.

Write ω = c₀k − i(7/6)k² + ω₃k³. Two pieces enter ω₃.

*Mode mixing by the Navier–Stokes term.* Second-order perturbation theory, with (−i)² = −1 and speed differences 2c₀ and c₀, gives

−[(1/36)/(2c₀) + (3/4)/c₀] = −55/(72c₀).

*The Burnett term.* Set ω = c₀k inside it:

c₀(2/3 + (9/4)(1/3)) − 2·(3/2)·√(2/3)·√(8/15)·(1/√3) = c₀(17/12 − 4/5) = (37/60)c₀ = 74/(72c₀).

So c₀ω₃ is −55/72 for Navier–Stokes and 19/72 for the Boltzmann equation.

To return to real ω, invert the series:

kc₀/ω = 1 + i(7/6)ε − (49/18 + c₀ω₃)ε².

Since 49/18 = 196/72, the last bracket is (196 − 55)/72 = 141/72 for Navier–Stokes and (196 + 19)/72 = 215/72 for the Boltzmann equation. The gap of 74/72 is the Burnett term. It is real at order k³, so it shifts the speed and leaves the leading absorption alone.

**Your numbers**

For your model gas c₀ = 658 m/s and ε = 0.0226. The formulas give α = 5.04 per metre. The phase speed exceeds c₀ by 0.659 m/s with the Navier–Stokes coefficient and by 1.01 m/s with the kinetic one. These values rest on the assumed viscosity.

**What each route assumes**

*Both:* a small-amplitude plane wave in an unbounded, uniform gas at rest; structureless atoms with elastic binary collisions; the Maxwell force law; small ε. They share the relaxation rates 1 and 2/3, so neither route tests those.

*Derivation 1:* ω is real and k complex. All moments have power series in ω, and the moments beyond σ and q relax at nonzero rates.

*Derivation 2:* k is real and ω complex. The sound eigenvalue is separate from the other modes and has a power series in k, which can be inverted term by term to reach real ω.

*The Navier–Stokes value:* in addition, stress and heat flux are proportional to the instantaneous gradients, with thermal conductivity (15/4)(k_B/m)μ.